# Why the Boltzmann solution both maximizes and minimizes entropy production: test program

```python
# RESULT UNDER TEST
# The linear Boltzmann equation P phi0 = X has a symmetric, non-negative P.
# Dissipation D(phi) = <phi,P phi> = T * entropy production; <phi,X> = Joule power.
#   power balance <phi,P phi> = <phi,X>  : phi0 has the LARGEST D
#   fixed current <phi,X> = <phi0,X>     : phi0 has the SMALLEST D
# Both follow from <phi,X>^2 <= <phi,P phi> <phi0,P phi0>.
# phi: energy shift in f = f0 + (-df0/dE) phi;  X = (-df0/dE) * force * velocity.
# Part 1: random network of Fermi states.  Part 2: GaAs-like electrons with
# polar optical phonons, phi = g(E) cos(angle to force), per-electron averages.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.special import kve

# ---------- Part 1: network of states, energies in units of kT ----------
rng = np.random.default_rng(7)
pairs = 5
half_energy = rng.uniform(-1.5, 1.5, pairs)
half_speed = rng.uniform(0.5, 1.5, pairs)
level = np.concatenate([half_energy, half_energy])
speed = np.concatenate([half_speed, -half_speed])
count = 2 * pairs
sym = rng.uniform(0.2, 1.0, (count, count))
sym = (sym + sym.T) / 2
np.fill_diagonal(sym, 0.0)
# rate[i, j] is the rate from i to j, in detailed balance with the bath
rate = sym * np.exp((level[:, None] - level[None, :]) / 2)
fermi = 1 / (np.exp(level) + 1)
window = fermi * (1 - fermi)


def collision(f):
    flow = rate * f[:, None] * (1 - f[None, :])
    return flow.sum(axis=0) - flow.sum(axis=1)


def electron_entropy(f):
    return -np.sum(f * np.log(f) + (1 - f) * np.log(1 - f))


gamma = rate * fermi[:, None] * (1 - fermi[None, :])
assert np.allclose(gamma, gamma.T, rtol=1e-12)
P_net = np.diag(gamma.sum(axis=1)) - gamma
X_net = window * speed
assert abs(X_net.sum()) < 1e-12

shift = 1e-3 * rng.normal(size=count)
f_test = fermi + window * shift
change = collision(f_test)
linear_error = (np.linalg.norm(change + P_net @ shift)
                / np.linalg.norm(P_net @ shift))
assert linear_error < 1e-2          # remainder is of first order in the shift
dt = 1e-3
entropy_rate = (electron_entropy(f_test + dt * change)
                - electron_entropy(f_test - dt * change)) / (2 * dt)
bath_rate = -np.sum(level * change)
entropy_ratio = (entropy_rate + bath_rate) / (shift @ P_net @ shift)
assert abs(entropy_ratio - 1) < 1e-2

# the uniform shift is a null vector, so the last state is pinned to zero
P_pin, X_pin = P_net[:-1, :-1], X_net[:-1]
phi_net = np.linalg.solve(P_pin, X_pin)
D_net = phi_net @ P_pin @ phi_net


def put_on_balance(u):
    return u * (u @ X_pin) / (u @ P_pin @ u)


def minus_balanced_dissipation(u):
    phi = put_on_balance(u)
    return -(phi @ P_pin @ phi) / D_net


start = X_pin + 0.1 * rng.normal(size=count - 1)
top = minimize(minus_balanced_dissipation, start, method="BFGS")
phi_top = put_on_balance(top.x)
low = minimize(lambda p: p @ P_pin @ p / D_net, start, method="SLSQP",
               constraints={"type": "eq",
                            "fun": lambda p: p @ X_pin / D_net - 1},
               options={"ftol": 1e-13, "maxiter": 500})
start_max = -minus_balanced_dissipation(start)
assert start_max < 0.999
assert abs(-top.fun - 1) < 1e-5 and abs(low.fun - 1) < 1e-5
for found in (phi_top, low.x):
    gap = found - phi_net
    assert np.sqrt(gap @ P_pin @ gap / D_net) < 1e-2

# ---------- Part 2: GaAs-like electrons, SI units inside ----------
e, hbar, m_e = const.e, const.hbar, const.m_e
vac = const.epsilon_0
T = 300.0
kT = const.k * T
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
phonon_meV, density_cm3, field_Vcm = 36.0, 1e14, 100.0
mass = mass_ratio * m_e
hw = phonon_meV * 1e-3 * e
density = density_cm3 * 1e6
field = field_Vcm * 100
force = e * field
z = hw / kT
N_ph = 1 / np.expm1(z)
coupling = e**2 * hw / (2 * vac) * (1 / eps_high - 1 / eps_static)


class Ladder:
    """P and X on energies hw*(x+n), one ladder for each x in (0,1)."""

    def __init__(self, m, nodes=24, steps=25, elastic=None):
        s, w = np.polynomial.legendre.leggauss(nodes)
        s, w = (s + 1) / 2, w / 2
        self.E = hw * (s[:, None]**2 + np.arange(steps)[None, :])
        E = self.E
        self.weight = (hw * (2 * s * w)[:, None] * 2 / np.sqrt(np.pi)
                       * np.sqrt(E / kT) * np.exp(-E / kT) / kT)
        self.v = np.sqrt(2 * E / m)
        k = m * self.v / hbar
        a, b = k[:, :-1], k[:, 1:]
        log_term = np.log((b + a) / (b - a))
        base = coupling * N_ph * m / (2 * np.pi * hbar**3) / a
        self.absorb = base * log_term
        absorb_cos = base * ((a**2 + b**2) / (2 * a * b) * log_term - 1)
        link = self.weight[:, :-1] / (3 * kT)
        self.P = np.zeros((nodes, steps, steps))
        i = np.arange(steps - 1)
        self.P[:, i, i] += link * self.absorb
        self.P[:, i + 1, i + 1] += link * self.absorb
        self.P[:, i, i + 1] -= link * absorb_cos
        self.P[:, i + 1, i] -= link * absorb_cos
        if elastic is not None:
            j = np.arange(steps)
            self.P[:, j, j] += self.weight * elastic(E) / (3 * kT)
        self.X = self.weight * force * self.v / (3 * kT)

    def solve(self, extra=0.0):
        return np.linalg.solve(self.P + extra, self.X[..., None])[..., 0]

    def form(self, a, b):
        return np.einsum("in,inm,im->", np.conj(a), self.P, b)

    def power(self, a):
        return np.sum(self.X * a)

    def mobility(self):
        return self.power(self.solve()) / (e * field**2) * 1e4


lad = Ladder(mass)
g0 = lad.solve()
D0 = lad.form(g0, g0)
mobility = lad.mobility()
assert abs(lad.weight.sum() - 1) < 1e-8
assert abs(D0 / lad.power(g0) - 1) < 1e-9

# golden-rule equation with emission and absorption written separately
node = 12
residual = 0.0
for n in range(4):
    k_here = mass * lad.v[node, n] / hbar
    total = 0.0
    for other, quanta in ((n + 1, N_ph), (n - 1, N_ph + 1)):
        if other < 0:
            continue
        r = lad.v[node, other] / lad.v[node, n]
        plain = quad(lambda c: 1 / (1 + r * r - 2 * r * c), -1, 1)[0]
        tilted = quad(lambda c: c / (1 + r * r - 2 * r * c), -1, 1)[0]
        front = coupling * quanta * mass * r / (2 * np.pi * hbar**3 * k_here)
        total += front * (plain * g0[node, n] - tilted * g0[node, other])
    residual = max(residual, abs(total / (force * lad.v[node, n]) - 1))
assert residual < 1e-7

# displaced Maxwellian: q^2 cancels the coupling, leaving a Bessel function
mean_root = np.sqrt(kT) * z / np.sqrt(np.pi) * kve(1, z / 2)
mean_dos = mass**1.5 * np.sqrt(2) * mean_root / (2 * np.pi**2 * hbar**3)
loss = (hbar**2 / (3 * mass**2 * kT) * 2 * np.pi / hbar
        * coupling * N_ph * mean_dos)
bessel_mobility = (force / mass)**2 / loss / (e * field**2) * 1e4
drift_mobility = (lad.power(lad.v)**2 / lad.form(lad.v, lad.v)
                  / (e * field**2) * 1e4)
assert abs(drift_mobility / bessel_mobility - 1) < 1e-6

# trial shapes scaled to each constraint
to_density = density * 1e-6         # W per electron -> W/cm3
shapes = {"phi ~ v (constant free time)": lad.v,
          "phi ~ 1 (constant free path)": np.ones_like(lad.v),
          "phi ~ v*E (free time ~ E)": lad.v * lad.E / kT}
rows = []
for name, u in shapes.items():
    balanced = u * lad.power(u) / lad.form(u, u)
    same_current = u * lad.power(g0) / lad.power(u)
    D_bal = lad.form(balanced, balanced)
    D_cur = lad.form(same_current, same_current)
    cos2 = lad.form(u, g0)**2 / (lad.form(u, u) * D0)
    assert D_bal < D0 < D_cur
    assert abs(D_bal / D0 - cos2) < 1e-9
    assert abs(D_cur / D0 * cos2 - 1) < 1e-9
    centred = balanced - g0 / 2
    assert abs(lad.form(centred, centred) / (D0 / 4) - 1) < 1e-8
    tangent = same_current - g0
    assert abs(lad.form(tangent, g0)) < 1e-8 * D_cur
    rows.append((name, D_bal * to_density, D_cur * to_density, cos2))


def variational_mobility(functions):
    """Largest balanced dissipation in the span, as a mobility in cm2/Vs."""
    basis = [b / np.sqrt(lad.form(b, b)) for b in functions]
    small_P = np.array([[lad.form(a, b) for b in basis] for a in basis])
    small_X = np.array([lad.power(b) for b in basis])
    best = small_X @ np.linalg.solve(small_P, small_X)
    return best / (e * field**2) * 1e4


# smooth basis v*(E/kT)^j, blind to the onset of phonon emission at E = hw
smooth = [lad.v * (lad.E / kT)**j for j in range(5)]
series = [variational_mobility(smooth[:size]) for size in range(1, 6)]
assert all(b > a for a, b in zip(series, series[1:]))
assert series[-1] < mobility
# the same number of functions, split at the onset: two below, three above
below = lad.E < hw
split = [f * below for f in smooth[:2]] + [f * ~below for f in smooth[:3]]
split_mobility = variational_mobility(split)
assert series[-1] < split_mobility < mobility
# flight basis: force times out-scattering free path, then repeated in-scattering
out_part = np.einsum("inn->in", lad.P)
flight = [lad.X / out_part]
for _ in range(4):
    last = flight[-1]
    flight.append(last - np.einsum("inm,im->in", lad.P, last) / out_part)
flight_series = [variational_mobility(flight[:size]) for size in range(1, 6)]
assert all(b > a for a, b in zip(flight_series, flight_series[1:]))
assert 0.99 * mobility < flight_series[-1] < mobility * (1 + 1e-9)

# magnetic field, no Hall field: complex g holds the two in-plane components
B = 1.0
cyclotron = e * B / mass
turn = np.zeros(lad.P.shape, dtype=complex)
j = np.arange(lad.P.shape[1])
turn[:, j, j] = 1j * cyclotron * lad.weight / (3 * kT)
gB = lad.solve(turn)
D_B = lad.form(gB, gB).real
assert abs(D_B / lad.power(gB).real - 1) < 1e-8
rival = g0 * lad.power(gB) / D0     # same whole current vector as gB
D_rival = lad.form(rival, rival).real
assert abs(lad.power(rival) / lad.power(gB) - 1) < 1e-9
assert D_B < 0.99 * D0              # g0 balances power too, dissipates more
assert D_rival < D_B * (1 - 1e-5)

coarse = Ladder(mass, nodes=12, steps=18).mobility()
mesh_shift = abs(coarse / mobility - 1)
assert mesh_shift < 1e-3

# ---------- sizes of neglected effects ----------
deform_eV, stiffness = 8.0, 1.4e11
alpha_band, phonon_life_ps = 0.6, 5.0
valley_eV, valley_mass = 0.29, 0.56


def acoustic(E):
    dos = mass**1.5 * np.sqrt(2 * E) / (2 * np.pi**2 * hbar**3)
    return 2 * np.pi / hbar * (deform_eV * e)**2 * kT / stiffness * dos


def impurity(E):
    eps = eps_static * vac
    b = 8 * mass * E / hbar**2 * eps * kT / (e**2 * density)
    return (density * e**4 * (np.log1p(b) - b / (1 + b))
            / (16 * np.pi * np.sqrt(2 * mass) * eps**2 * E**1.5))


mu_acoustic = Ladder(mass, elastic=acoustic).mobility()
mu_impurity = Ladder(mass, elastic=impurity).mobility()
carrier_E = np.sum(lad.X * g0 * lad.E) / lad.power(g0)
mass_growth = 2 * alpha_band * carrier_E / e
mu_heavy = Ladder(mass * (1 + mass_growth)).mobility()
absorb_mean = np.sum(lad.weight[:, :-1] * lad.absorb)
heating = D0 * kT / (hw**2 * absorb_mean)
N_c = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5
q = np.sqrt(2 * mass * hw) / hbar * np.linspace(0.1, 3, 600)
v_need = hw / (hbar * q) - hbar * q / (2 * mass)
damping = (2 * np.pi / hbar * coupling / q**2 * density * (1 - np.exp(-z))
           / (hbar * q) * np.sqrt(mass / (2 * np.pi * kT))
           * np.exp(-mass * v_need**2 / (2 * kT)))
drag = damping.max() * phonon_life_ps * 1e-12
plasmon = hbar * np.sqrt(density * e**2 / (eps_high * vac * mass))
polaron = (e**2 / (4 * np.pi * vac * hbar) * (1 / eps_high - 1 / eps_static)
           * np.sqrt(mass / (2 * hw)))
valley = (valley_mass / mass_ratio)**1.5 * np.exp(-valley_eV * e / kT)

# ---------- output ----------
print("NETWORK OF", count, "FERMI STATES")
print(f"entropy production, nonlinear / quadratic: {entropy_ratio:.5f}")
print(f"start of search, balanced D/D0: {start_max:.4f}")
print(f"largest D/D0 found at power balance: {-top.fun:.7f}")
print(f"smallest D/D0 found at fixed current: {low.fun:.7f}")
print("GaAs-LIKE INPUTS (rough typical values)")
print(f"temperature {T:.0f} K, kT {kT / e * 1e3:.2f} meV")
print(f"mass {mass_ratio} m_e, phonon energy {phonon_meV} meV")
print(f"dielectric constants: static {eps_static}, high {eps_high}")
print(f"density {density_cm3:.0e} cm^-3, field {field_Vcm:.0f} V/cm")
print(f"phonon occupation {N_ph:.4f}")
print("DIRECT SOLUTION")
print(f"mobility {mobility:.1f} cm2/Vs")
print(f"drift velocity {mobility * field_Vcm:.4e} cm/s")
print(f"Joule power = dissipation D0 {D0 * to_density:.2f} W/cm3")
print(f"entropy production {D0 * to_density / T:.4f} W/(cm3 K)")
print(f"relative mesh shift of mobility {mesh_shift:.1e}")
print(f"largest golden-rule residual {residual:.1e}")
print("TRIALS: D at power balance, D at fixed current (W/cm3), cos^2")
for name, D_bal, D_cur, cos2 in rows:
    print(f"{name}: {D_bal:.2f}, {D_cur:.2f}, {cos2:.5f}")
print(f"phi ~ v mobility, Bessel formula {bessel_mobility:.1f} cm2/Vs")
print("VARIATIONAL MOBILITY (cm2/Vs): smooth basis, flight basis")
for size, (a, b) in enumerate(zip(series, flight_series), 1):
    print(f"{size} functions: {a:.1f}, {b:.1f}")
print(f"5 functions split at emission onset: {split_mobility:.1f} cm2/Vs")
print(f"MAGNETIC FIELD {B:.0f} T, NO HALL FIELD")
print(f"D of true solution {D_B * to_density:.3f} W/cm3")
print(f"D of zero-field solution, also balanced {D0 * to_density:.3f} W/cm3")
print(f"D of rival with same current {D_rival * to_density:.3f} W/cm3")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"deformation potential {deform_eV} eV, stiffness {stiffness:.1e} Pa")
print(f"acoustic phonons: mobility {100 * (mu_acoustic / mobility - 1):.2f} %")
print(f"ionized impurities: mobility {100 * (mu_impurity / mobility - 1):.2f} %")
print(f"nonparabolicity {alpha_band} /eV, "
      f"current-weighted energy {carrier_E / e * 1e3:.1f} meV")
print(f"constant-mass estimate: mass growth {100 * mass_growth:.1f} %, "
      f"mobility {100 * (mu_heavy / mobility - 1):.1f} %")
print(f"electron heating (Te-T)/T for a Maxwellian {100 * heating:.3f} %")
print(f"degeneracy n/Nc {density / N_c:.2e}")
print(f"phonon lifetime {phonon_life_ps} ps, "
      f"largest drag parameter {100 * drag:.2f} %")
print(f"plasmon energy {plasmon / e * 1e3:.3f} meV")
print(f"polaron coupling {polaron:.4f}, mass shift {100 * polaron / 6:.2f} %")
print(f"upper valley at {valley_eV} eV, density mass {valley_mass} m_e, "
      f"occupation {valley:.1e}")
print("no test failed")
```

Output:

```
NETWORK OF 10 FERMI STATES
entropy production, nonlinear / quadratic: 1.00003
start of search, balanced D/D0: 0.8084
largest D/D0 found at power balance: 1.0000000
smallest D/D0 found at fixed current: 1.0000000
GaAs-LIKE INPUTS (rough typical values)
temperature 300 K, kT 25.85 meV
mass 0.067 m_e, phonon energy 36.0 meV
dielectric constants: static 12.9, high 10.9
density 1e+14 cm^-3, field 100 V/cm
phonon occupation 0.3306
DIRECT SOLUTION
mobility 9702.3 cm2/Vs
drift velocity 9.7023e+05 cm/s
Joule power = dissipation D0 1554.47 W/cm3
entropy production 5.1816 W/(cm3 K)
relative mesh shift of mobility 8.6e-10
largest golden-rule residual 5.6e-16
TRIALS: D at power balance, D at fixed current (W/cm3), cos^2
phi ~ v (constant free time): 1238.19, 1951.55, 0.79654
phi ~ 1 (constant free path): 1400.09, 1725.89, 0.90068
phi ~ v*E (free time ~ E): 703.58, 3434.41, 0.45262
phi ~ v mobility, Bessel formula 7728.2 cm2/Vs
VARIATIONAL MOBILITY (cm2/Vs): smooth basis, flight basis
1 functions: 7728.2, 8844.1
2 functions: 8123.5, 9632.9
3 functions: 8749.2, 9695.7
4 functions: 9055.5, 9701.6
5 functions: 9165.2, 9702.2
5 functions split at emission onset: 9597.6 cm2/Vs
MAGNETIC FIELD 1 T, NO HALL FIELD
D of true solution 716.669 W/cm3
D of zero-field solution, also balanced 1554.474 W/cm3
D of rival with same current 661.110 W/cm3
NEGLECTED EFFECTS (rough inputs)
deformation potential 8.0 eV, stiffness 1.4e+11 Pa
acoustic phonons: mobility -8.30 %
ionized impurities: mobility -0.53 %
nonparabolicity 0.6 /eV, current-weighted energy 54.0 meV
constant-mass estimate: mass growth 6.5 %, mobility -9.0 %
electron heating (Te-T)/T for a Maxwellian 0.084 %
degeneracy n/Nc 2.30e-04
phonon lifetime 5.0 ps, largest drag parameter 0.90 %
plasmon energy 0.435 meV
polaron coupling 0.0716, mass shift 1.19 %
upper valley at 0.29 eV, density mass 0.56 m_e, occupation 3.2e-04
no test failed
```
